# Density fluctuations and puddles from random remote donors: verification in Python

```python
"""
Result under test: independent random donors (sheet density Nd) at distance d
from a 2D electron gas cause density fluctuations sigma = sqrt(Nd/(8 pi))/d.
Linear screening fails when the mean density n is about sigma, and the gas
stops being connected at n_c = beta*sqrt(Nd)/d, beta a pure number.
Internal units: nm, eV, densities in nm^-2. kappa: dielectric constant,
mass: effective mass / electron mass, a_B: effective Bohr radius.
The nonlinear density minimizes the Coulomb energy subject to density >= 0.
"""
import numpy as np
from scipy import constants as pc, fft, integrate, ndimage, special

PI = np.pi
TO_CM2 = 1e14                       # nm^-2 to cm^-2
nd, dist = 0.01, 50.0               # rough typical GaAs/AlGaAs values
mass, kappa = 0.067, 12.9
width, t_use, t_freeze = 5.0, 1.0, 100.0
coulomb = pc.e / (4 * PI * pc.epsilon_0) * 1e9 / kappa      # eV nm
hb2m = pc.hbar**2 / (mass * pc.m_e) / pc.e * 1e18           # eV nm^2
k_boltz = pc.k / pc.e                                       # eV/K
a_bohr = hb2m / coulomb
q_screen = 2 / a_bohr
kinetic = PI * hb2m                 # Fermi energy per unit density
scale = np.sqrt(nd) / dist
sigma = np.sqrt(nd / (8 * PI)) / dist
rng = np.random.default_rng(7)


# ---------- linear screening: real space, Fourier space, random donors
def image_density(r):
    return dist / (2 * PI * (r * r + dist**2)**1.5)


def moment(power):
    f = lambda x: 2 * PI * x * dist**2 * image_density(x * dist)**power
    return nd * integrate.quad(f, 0, np.inf)[0]


def linear_rms(response):
    f = lambda x: x * response(x / dist)**2 / dist**2
    return np.sqrt(nd / (2 * PI) * integrate.quad(f, 0, 20, limit=200)[0])


assert abs(np.sqrt(moment(2)) / sigma - 1) < 1e-6
assert abs(linear_rms(lambda q: np.exp(-q * dist)) / sigma - 1) < 1e-6
skew = moment(3) / moment(2)**1.5
skew_formula = (8 * PI)**1.5 / (28 * PI**2) / np.sqrt(nd * dist**2)
assert abs(skew / skew_formula - 1) < 1e-6

radius = 8 * dist
disc_mean = nd * (1 - dist / np.hypot(radius, dist))
trial = np.empty(2000)
for i in range(trial.size):
    count = rng.poisson(nd * PI * radius**2)
    r = radius * np.sqrt(rng.random(count))
    trial[i] = image_density(r).sum() - disc_mean
negative_fraction = np.mean(trial < -sigma)
assert abs(trial.std() / sigma - 1) < 0.08          # about 5 standard errors
assert abs(negative_fraction - special.ndtr(-1)) < 0.04


# ---------- nonlinear screening on a periodic grid
def make_kernel(ny, nx, cell):
    qy = 2 * PI * fft.fftfreq(ny, cell)[:, None]
    qx = 2 * PI * fft.rfftfreq(nx, cell)[None, :]
    q = np.hypot(qy, qx)
    safe = q.copy()
    safe[0, 0] = 2 * PI / (nx * cell)   # uniform mode only sets the mean
    return q, 2 * PI * coulomb / safe


def gradient(density, bare, kernel, local):
    shape = density.shape[-2:]
    return fft.irfft2(kernel * fft.rfft2(density - bare), s=shape) \
        + local * density


def settle(bare, kernel, local, start, rounds):
    """Accelerated projected descent to the minimum with density >= 0."""
    step = 1 / (kernel.max() + local)
    root = np.sqrt((kernel.min() + local) * step)
    momentum = (1 - root) / (1 + root)
    old = ahead = start
    for _ in range(rounds):
        new = np.maximum(ahead - step * gradient(ahead, bare, kernel, local), 0)
        ahead = new + momentum * (new - old)
        old = new
    return old


# exactly soluble strip: one Fourier component of amplitude 1
points = 256
strip_cell = 4 * dist / points
x = (np.arange(points) - points // 2) * strip_cell
k_strip = 2 * PI / (points * strip_cell)
wave = np.cos(k_strip * x)[None, None, :]
q_grid, kern = make_kernel(1, points, strip_cell)
strip = settle(0.3 + wave, kern, 0.0, np.maximum(0.3 + wave, 0), 1200)
strip_mean = strip.mean()
inside = np.maximum(strip_mean - np.sin(k_strip * x / 2)**2, 0)
exact = 2 * np.cos(k_strip * x / 2) * np.sqrt(inside)
strip_error = np.sqrt(np.mean((strip[0, 0] - exact)**2))
assert 0.3 < strip_mean < 1 and strip_error < 0.03
assert abs(strip.max() / (2 * np.sqrt(strip_mean)) - 1) < 0.02
# finite screening length in the linear regime
full = settle(3 + wave, kern, kinetic, 3 + wave, 1200)
amplitude = 2 * np.mean(full * wave)
assert abs(amplitude * (k_strip + q_screen) / q_screen - 1) < 1e-4


def donor_wave(gen, samples, donors, distance, cell, q):
    n = q.shape[0]
    counts = gen.poisson(donors * cell**2, (samples, n, n)) / cell**2
    spectrum = fft.rfft2(counts) * np.exp(-q * distance)
    spectrum[:, 0, 0] = 0
    return fft.irfft2(spectrum, s=(n, n))


def spans(wet):
    labels, _ = ndimage.label(wet)
    return np.intersect1d(labels[:, 0], labels[:, -1]).any()


def all_spans(density, unit):
    return np.array([spans(layer > 1e-3 * unit) for layer in density])


def find_threshold(donors, distance, cell, samples, local, seed):
    unit = np.sqrt(donors) / distance
    q, kernel = make_kernel(72, 72, cell)
    gen = np.random.default_rng(seed)
    field = donor_wave(gen, samples, donors, distance, cell, q)
    low = np.full(samples, -0.2 * unit)
    high = np.full(samples, 0.4 * unit)
    density = np.maximum(field, 0)
    for _ in range(8):
        mid = (low + high) / 2
        density = settle(mid[:, None, None] + field, kernel, local, density, 80)
        is_open = all_spans(density, unit)
        high = np.where(is_open, mid, high)
        low = np.where(is_open, low, mid)
    mid = (low + high) / 2
    bare = mid[:, None, None] + field
    density = settle(bare, kernel, local, density, 150)
    betas = density.mean(axis=(1, 2)) / unit
    error = betas.std(ddof=1) / np.sqrt(samples)
    return betas.mean(), error, density, bare, kernel


# how linear screening fails as the mean density falls
cell = dist / 3
q_grid, kern = make_kernel(72, 72, cell)
field = donor_wave(rng, 6, nd, dist, cell, q_grid)
failure = []
for level in (3.0, 1.0, 0.3):
    bare = level * sigma + field
    density = settle(bare, kern, 0.0, np.maximum(bare, 0), 250)
    mean = density.mean(axis=(1, 2), keepdims=True)
    miss = np.sqrt(np.mean((density - mean - field)**2)) / sigma
    failure.append((mean.mean() / sigma, np.mean(density == 0), miss))
assert failure[0][2] < 0.05 and failure[2][2] > 0.2
force = gradient(density, bare, kern, 0.0)
dry = density == 0
dry_rms = np.sqrt(np.mean(force[dry]**2))
assert np.abs(force[~dry]).max() < 0.02 * dry_rms   # flat where occupied
assert force[dry].min() > -0.02 * dry_rms           # not lower where empty

# percolation threshold and its scaling
beta, err, density, bare, kern = find_threshold(nd, dist, cell, 16, 0.0, 11)
beta_nd, err_nd = find_threshold(4 * nd, dist, cell, 12, 0.0, 12)[:2]
beta_d, err_d = find_threshold(nd, 2 * dist, dist / 2, 20, 0.0, 13)[:2]
beta_kin, err_kin = find_threshold(nd, dist, cell, 16, kinetic, 11)[:2]
assert 0.04 < beta < 0.2
assert 0.6 < beta_nd / beta < 1.5      # law without the root would give 2
assert 0.6 < beta_d / beta < 1.5       # law without d would give 2
assert 0.5 < beta_kin / beta < 1.5
n_c = beta * scale
wet_area = np.mean(density > 1e-3 * scale)
force = gradient(density, bare, kern, 0.0)
barrier = np.sqrt(np.mean(force[density == 0]**2))
below = settle(bare - 0.03 * scale, kern, 0.0, density, 150)
above = settle(bare + 0.03 * scale, kern, 0.0, density, 150)
span_below = all_spans(below, scale).mean()
span_above = all_spans(above, scale).mean()
assert span_below <= 0.1 and span_above >= 0.9
puddles = sum(ndimage.label(s > 1e-3 * scale)[1] for s in below)
per_puddle = below.sum() * cell**2 / puddles

# ---------- effects left out of the model
sigma_tf = linear_rms(lambda q: np.exp(-q * dist) * q_screen / (q + q_screen))


def layer_factor(q):
    return special.erfcx(q * width)     # mean of exp(-q|z-z'|), Gaussian layer


gauss = lambda z: np.exp(-z * z / (4 * width**2)) / np.sqrt(4 * PI * width**2)
direct = 2 * integrate.quad(lambda z: gauss(z) * np.exp(-z / dist), 0, 60)[0]
assert abs(direct / layer_factor(1 / dist) - 1) < 1e-6
sigma_thick = linear_rms(lambda q: np.exp(-q * dist + (q * width)**2 / 2)
                         * q_screen / (q + q_screen * layer_factor(q)))

# exchange in a layer of zero thickness:
# self-energy at the Fermi wave number is -2 k_F/(pi kappa)
overlap = integrate.quad(lambda s: special.j0(s) * special.j1(s) / s,
                         1e-12, 200, limit=500)[0]
assert abs(overlap - 2 / PI) < 1e-4
r_s = 1 / (a_bohr * np.sqrt(PI * n_c))
stiffness = 1 - np.sqrt(2) * r_s / PI

# tunnelling through an inverted parabola: exponent 2 pi E/omega
action = 2 * integrate.quad(lambda s: np.sqrt(max(1.4 - s * s, 0)),
                            -np.sqrt(1.4), np.sqrt(1.4))[0]
assert abs(action - 2 * PI * 0.7) < 1e-5
tunnel = np.sqrt(hb2m * barrier) / dist / (2 * PI)


# donor charges correlated when they freeze, linear estimate and sampling
def donor_interaction(q):
    return 2 * PI * coulomb / q * (1 - np.exp(-2 * q * dist))


def structure(q):
    return 1 / (1 + nd * donor_interaction(q) / (k_boltz * t_freeze))


number, sites, copies = 40, 32, 200
side = np.sqrt(number / nd)
q1 = 2 * PI * np.fft.fftfreq(sites, side / sites)
q2 = np.hypot(q1[:, None], q1[None, :])
q2[0, 0] = 1.0
v_q = donor_interaction(q2)
v_q[0, 0] = 0.0
table = np.fft.ifft2(v_q).real / (side / sites)**2
place = rng.integers(sites, size=(copies, number, 2))
collected = []
for sweep in range(40):
    for k in range(number):
        new = rng.integers(sites, size=(copies, 2))
        gap_new = new[:, None, :] - place
        gap_old = place[:, k][:, None, :] - place
        change = table[gap_new[..., 0], gap_new[..., 1]] \
            - table[gap_old[..., 0], gap_old[..., 1]]
        change[:, k] = 0
        delta = change.sum(axis=1) / (k_boltz * t_freeze)
        accept = rng.random(copies) < np.exp(-np.maximum(delta, 0))
        place[accept, k] = new[accept]
    if sweep >= 20:
        modes = np.exp(2j * PI * place / sites).sum(axis=1)
        collected.append(np.mean(np.abs(modes)**2) / number)
s_sampled = np.mean(collected)
s_linear = structure(2 * PI / side)
assert 0.6 < s_sampled / s_linear < 1.7     # linear estimate, moderate coupling
sigma_corr = linear_rms(lambda q: np.exp(-q * dist) * np.sqrt(structure(q)))
assert sigma_corr < sigma

# ---------- printed numbers
print(f"donor density Nd = {nd * TO_CM2:.2e} cm^-2")
print(f"donor distance d = {dist:.0f} nm")
print(f"effective mass = {mass}, dielectric constant = {kappa}")
print(f"effective Bohr radius = {a_bohr:.2f} nm")
print(f"screening wave number times d = {q_screen * dist:.2f}")
print(f"donors per d^2 = {nd * dist**2:.1f}")
print(f"sqrt(Nd)/d = {scale * TO_CM2:.3e} cm^-2")
print(f"sigma/(sqrt(Nd)/d) = {sigma / scale:.4f}")
print(f"sigma = {sigma * TO_CM2:.3e} cm^-2")
print(f"sampled sigma / formula = {trial.std() / sigma:.3f}")
print(f"skewness of density = {skew:.3f}")
print(f"negative area at n=sigma, Gaussian = {special.ndtr(-1):.3f}")
print(f"negative area at n=sigma, sampled = {negative_fraction:.3f}")
print(f"Fermi energy at n=sigma = {kinetic * sigma * 1e3:.2f} meV")
print(f"strip: mean/amplitude = {strip_mean:.3f}")
print(f"strip: peak/amplitude, solver = {strip.max():.3f}")
print(f"strip: peak/amplitude, exact = {2 * np.sqrt(strip_mean):.3f}")
print(f"strip: peak/amplitude, linear = {1 + strip_mean:.3f}")
print(f"strip: rms profile error/amplitude = {strip_error:.4f}")
for mean_ratio, dry_area, miss in failure:
    print(f"n/sigma = {mean_ratio:.2f}: empty area = {dry_area:.3f}, "
          f"linear error/sigma = {miss:.3f}")
print(f"beta = {beta:.3f} +- {err:.3f} (standard error)")
print(f"beta, Nd four times larger = {beta_nd:.3f} +- {err_nd:.3f}")
print(f"beta, d twice larger = {beta_d:.3f} +- {err_d:.3f}")
print(f"beta with kinetic energy = {beta_kin:.3f} +- {err_kin:.3f}")
print(f"n_c = {n_c * TO_CM2:.2e} cm^-2 = {n_c / 100:.2e} angstrom^-2")
print(f"n_c/sigma = {n_c / sigma:.2f}")
print(f"occupied area at threshold = {wet_area:.3f}")
print(f"rms potential in empty area = {barrier * 1e3:.2f} meV")
print(f"density below threshold / n_c = {below.mean() / n_c:.2f}")
print(f"fraction spanning left to right there = {span_below:.2f}")
print(f"density above threshold / n_c = {above.mean() / n_c:.2f}")
print(f"fraction spanning left to right there = {span_above:.2f}")
print(f"mean electrons per piece below, cut at edges = {per_puddle:.1f}")
print(f"sigma ratio, finite screening length = {sigma_tf / sigma:.3f}")
print(f"layer rms half-width = {width:.0f} nm")
print(f"sigma ratio, with layer width too = {sigma_thick / sigma:.3f}")
print(f"electrons per d^2 at n_c = {n_c * dist**2:.2f}")
print(f"r_s at n_c = {r_s:.2f}")
print(f"exchange factor on kinetic stiffness, zero thickness = {stiffness:.2f}")
print(f"Fermi energy at n_c = {kinetic * n_c * 1e3:.2f} meV")
print(f"tunnelling energy width at saddles = {tunnel * 1e3:.3f} meV")
print(f"thermal energy at {t_use:.0f} K = {k_boltz * t_use * 1e3:.3f} meV")
print(f"donor freezing temperature = {t_freeze:.0f} K")
print(f"donor structure factor, sampled = {s_sampled:.3f}")
print(f"donor structure factor, linear = {s_linear:.3f}")
print(f"sigma ratio, correlated donors = {sigma_corr / sigma:.3f}")
print("every check passed")
```

Printed output:

```
donor density Nd = 1.00e+12 cm^-2
donor distance d = 50 nm
effective mass = 0.067, dielectric constant = 12.9
effective Bohr radius = 10.19 nm
screening wave number times d = 9.81
donors per d^2 = 25.0
sqrt(Nd)/d = 2.000e+11 cm^-2
sigma/(sqrt(Nd)/d) = 0.1995
sigma = 3.989e+10 cm^-2
sampled sigma / formula = 1.001
skewness of density = 0.091
negative area at n=sigma, Gaussian = 0.159
negative area at n=sigma, sampled = 0.168
Fermi energy at n=sigma = 1.43 meV
strip: mean/amplitude = 0.473
strip: peak/amplitude, solver = 1.375
strip: peak/amplitude, exact = 1.375
strip: peak/amplitude, linear = 1.473
strip: rms profile error/amplitude = 0.0007
n/sigma = 3.00: empty area = 0.001, linear error/sigma = 0.007
n/sigma = 1.03: empty area = 0.263, linear error/sigma = 0.315
n/sigma = 0.46: empty area = 0.595, linear error/sigma = 0.609
beta = 0.091 +- 0.005 (standard error)
beta, Nd four times larger = 0.091 +- 0.008
beta, d twice larger = 0.092 +- 0.009
beta with kinetic energy = 0.081 +- 0.005
n_c = 1.82e+10 cm^-2 = 1.82e-06 angstrom^-2
n_c/sigma = 0.46
occupied area at threshold = 0.438
rms potential in empty area = 16.22 meV
density below threshold / n_c = 0.77
fraction spanning left to right there = 0.00
density above threshold / n_c = 1.25
fraction spanning left to right there = 1.00
mean electrons per piece below, cut at edges = 22.1
sigma ratio, finite screening length = 0.913
layer rms half-width = 5 nm
sigma ratio, with layer width too = 1.005
electrons per d^2 at n_c = 0.46
r_s at n_c = 4.10
exchange factor on kinetic stiffness, zero thickness = -0.85
Fermi energy at n_c = 0.65 meV
tunnelling energy width at saddles = 0.432 meV
thermal energy at 1 K = 0.086 meV
donor freezing temperature = 100 K
donor structure factor, sampled = 0.134
donor structure factor, linear = 0.109
sigma ratio, correlated donors = 0.169
every check passed
```
